\section*{Bias and collapse of a double Schottky barrier with fixed boundary charge}

\section{The barrier before any voltage is applied}

\textbf{Q.} You say that a grain boundary in an n-type ceramic blocks electrons because it is charged. Why should a charged plane produce a barrier of definite height, and what exactly are you assuming?

\textbf{A.} Take two identical grains with a uniform density $N$ of fully ionised donors and permittivity $\varepsilon$. They meet at the plane $x=0$, where trapped electrons form a sheet charge $-Q$ per unit area, with $Q=en_s>0$. Holes and deep donors are left out, and the trapped charge is treated as smooth in the plane.

Let $U(x)$ be the energy of the conduction-band edge. An electron has charge $-e$, so $U=-e\psi+\text{const}$, where $\psi$ is the electrostatic potential. Poisson's equation $\psi''=-\rho/\varepsilon$ becomes
\begin{equation}
U''=\frac{e\rho}{\varepsilon}.
\end{equation}
The sheet repels mobile electrons and leaves bare donors beside it. In the depletion approximation $\rho=eN$ for $-x_L<x<0$ and $0<x<x_R$, and $\rho=0$ farther away. Thus
\begin{equation}
U''=\frac{e^2N}{\varepsilon}\quad\text{in the layers},\qquad
U'(0^+)-U'(0^-)=-\frac{eQ}{\varepsilon}.
\label{eq:poisson}
\end{equation}
The second relation comes from integrating Poisson's equation across the sheet $\rho=-Q\,\delta(x)$.

\textbf{Q.} Then derive the height. I want to see where its factor comes from.

\textbf{A.} Put $U=0$ in the interior of the left grain. At the edge $x=-x_L$ both $U$ and $U'$ vanish, so two integrations give
\begin{equation}
U=\frac{e^2N}{2\varepsilon}(x+x_L)^2,\qquad -x_L<x<0 .
\end{equation}
Without bias the right side is the mirror image, with $x_L=x_R=x_0$. The slopes at the plane are $+e^2Nx_0/\varepsilon$ and $-e^2Nx_0/\varepsilon$. Their jump must equal $-eQ/\varepsilon$, so
\begin{equation}
2eNx_0=Q,\qquad x_0=\frac{Q}{2eN}.
\end{equation}
This is charge neutrality: each grain supplies half the compensating charge. The height is
\begin{equation}
\phi_0=\frac{e^2Nx_0^2}{2\varepsilon}
=\frac{e^2N}{2\varepsilon}\,\frac{Q^2}{4e^2N^2}
=\frac{Q^2}{8\varepsilon N}.
\label{eq:phi0}
\end{equation}
It is measured from the band edge in the grain interior, not from the Fermi level.

\section{The effect of a voltage}

\textbf{Q.} Now make the right grain positive by $V$. Surely the barrier simply drops by $eV$?

\textbf{A.} The band edge in the right interior drops by $eV$, but the top of the barrier lies between the grains and moves by a different amount. Its position has to be calculated. With $U=-eV$ in the right interior,
\begin{equation}
U=-eV+\frac{e^2N}{2\varepsilon}(x_R-x)^2,\qquad 0<x<x_R .
\end{equation}
Let $\phi_L$ and $\phi_R$ be the heights seen from the left and right interiors. Then
\begin{equation}
\phi_L=\frac{e^2N}{2\varepsilon}x_L^2,\qquad
\phi_R=\frac{e^2N}{2\varepsilon}x_R^2,\qquad
\phi_R-\phi_L=eV.
\label{eq:heights}
\end{equation}
The last equation says that $U$ is continuous at $x=0$, where $\phi_L=U(0)$ and $\phi_R=U(0)+eV$. Here $V$ is the voltage across this one boundary; ohmic drops in the grains are not part of it.

\textbf{Q.} There are two unknown widths and one bias condition. What supplies the second equation?

\textbf{A.} The fixed charge does. The slopes at the plane are now $e^2Nx_L/\varepsilon$ and $-e^2Nx_R/\varepsilon$. Inserting them in the jump condition gives
\begin{equation}
-\frac{e^2N}{\varepsilon}(x_R+x_L)=-\frac{eQ}{\varepsilon}
\quad\Longrightarrow\quad
x_L+x_R=\frac{Q}{eN}=2x_0 .
\label{eq:sum}
\end{equation}
Bias shifts the depleted region towards the positive grain without changing its total width. Factor the difference of squares in \eqref{eq:heights} and use $e^2N/(2\varepsilon)=\phi_0/x_0^2$:
\begin{align}
eV&=\frac{\phi_0}{x_0^2}(x_R-x_L)(x_R+x_L)
=\frac{2\phi_0}{x_0}(x_R-x_L),\\
x_R-x_L&=\frac{x_0\,eV}{2\phi_0}.
\label{eq:difference}
\end{align}
Half the sum minus half the difference gives $x_L$; half the sum plus half the difference gives $x_R$:
\begin{equation}
x_L=x_0\left(1-\frac{eV}{4\phi_0}\right),\qquad
x_R=x_0\left(1+\frac{eV}{4\phi_0}\right).
\label{eq:widths}
\end{equation}
Since each height is $\phi_0$ times the square of the relative width,
\begin{equation}
\boxed{\;\phi_L=\phi_0\left(1-\frac{eV}{4\phi_0}\right)^2\;},\qquad
\phi_R=\phi_0\left(1+\frac{eV}{4\phi_0}\right)^2 .
\label{eq:law}
\end{equation}
Subtracting the two squares leaves $4\phi_0\,eV/(4\phi_0)=eV$, as required.

\textbf{Q.} By symmetry I would still expect half the voltage to fall on each side. That would remove the barrier at $eV=2\phi_0$.

\textbf{A.} The equal division holds at small bias. Expanding the squares gives
\begin{equation}
\phi_0-\phi_L=\frac{eV}{2}-\frac{(eV)^2}{16\phi_0},\qquad
\phi_R-\phi_0=\frac{eV}{2}+\frac{(eV)^2}{16\phi_0}.
\end{equation}
The initial slope is therefore $d\phi_L/d(eV)=-1/2$. As the left layer narrows, each further volt changes its height less, because the height is quadratic in the width. The wide right layer takes a growing share. At $eV=2\phi_0$ the left width is still $x_0/2$, and a quarter of the original barrier remains.

\section{Where the barrier ends}

\textbf{Q.} At what voltage does it vanish, and what does the band look like there?

\textbf{A.} The left width and height reach zero together when
\begin{equation}
V^*=\frac{4\phi_0}{e}=\frac{Q^2}{2e\varepsilon N}.
\label{eq:vstar}
\end{equation}
Then $x_R=2x_0$ and $\phi_R=4\phi_0$. The right grain alone balances the sheet charge. Below $V^*$ the slope of $U$ is positive just left of the plane and negative just right of it, which makes the plane a maximum. At $V^*$ the left slope has become zero, and an electron coming from the left meets no rise.

\textbf{Q.} But your square grows again above $V^*$. Does the barrier return?

\textbf{A.} No. Equation \eqref{eq:widths} would then give a negative $x_L$, which is not a depletion width. The same conclusion follows from the heights. Each width is proportional to the square root of its height, so \eqref{eq:sum} reads
\begin{equation}
\sqrt{\phi_L}+\sqrt{\phi_L+eV}=2\sqrt{\phi_0}.
\label{eq:roots}
\end{equation}
For $\phi_L\ge0$ the left side is at least $\sqrt{eV}$. A solution therefore requires $eV\le4\phi_0$. The rising branch of the square belongs to the wrong sign of the first root.

Above $V^*$ the right layer contains more positive charge than the sheet can balance. The missing negative charge is supplied by electrons accumulating on the left side of the plane. The law \eqref{eq:law} is thus restricted to $0\le V\le V^*$; for negative $V$ the two grains exchange roles.

\section{Numbers, and a calculation without depletion edges}

\textbf{Q.} Give me a case in which I can follow the arithmetic.

\textbf{A.} Take round model values: $N=10^{24}\,\mathrm{m^{-3}}$, relative permittivity 10 and $n_s=6\times10^{16}\,\mathrm{m^{-2}}$. The width per side is
\begin{equation}
x_0=\frac{n_s}{2N}
=\frac{6\times10^{16}}{2\times10^{24}}\,\mathrm{m}=30\,\mathrm{nm}.
\end{equation}
With $e^2N/\varepsilon=1.8095\times10^{-3}\,\mathrm{eV\,nm^{-2}}$,
\begin{equation}
\phi_0=\tfrac12(1.8095\times10^{-3})(30)^2\,\mathrm{eV}
=0.814\,\mathrm{eV},\qquad V^*=3.257\,\mathrm{V}.
\end{equation}
At 1 V the relative left width is $1-1/3.257=0.693$. Hence $x_L=20.8$ nm and $\phi_L=0.814\times0.693^2=0.391$ eV. At 2 V the relative width is 0.386, which gives $x_L=11.6$ nm and $\phi_L=0.121$ eV. The first volt lowers the barrier by 0.423 eV and the second by 0.270 eV, so the flattening of the parabola is already plain.

\textbf{Q.} Those numbers inherit your sharp depletion edges. Real electrons have a thermal tail.

\textbf{A.} They do, and the tail can be included. Let the electrons on each side be in equilibrium with their own grain and obey Boltzmann statistics. On the left their density is $N\exp(-U/kT)$, so
\begin{equation}
U''=\frac{e^2N}{\varepsilon}\left(1-e^{-U/kT}\right).
\label{eq:boltz}
\end{equation}
Multiply by $U'$. The left side becomes $\frac12(U'^2)'$, and the right side is the derivative of $(e^2N/\varepsilon)(U+kTe^{-U/kT})$. Integrating from the interior, where $U=U'=0$, gives
\begin{equation}
U'^2=\frac{2e^2N}{\varepsilon}F(U),\qquad
F(\phi)=\phi-kT+kTe^{-\phi/kT}.
\end{equation}
The right side obeys the same relation with $U+eV$ in place of $U$. As long as $\phi_L\ge0$, the magnitudes of the two slopes at the plane add up to $eQ/\varepsilon$. Dividing that sum by $\sqrt{2e^2N/\varepsilon}$ gives
\begin{equation}
\sqrt{F(\phi_L)}+\sqrt{F(\phi_R)}
=\frac{Q}{\sqrt{2\varepsilon N}}=2\sqrt{\phi_0}.
\label{eq:thermal}
\end{equation}
Here $\phi_0$ still stands for $Q^2/(8\varepsilon N)$.

\textbf{Q.} How does this alter the square?

\textbf{A.} If both heights are well above $kT$, the exponentials can be dropped and $F(\phi)\simeq\phi-kT$. Write $a=\phi_L-kT$. Then \eqref{eq:thermal} becomes $\sqrt a+\sqrt{a+eV}=2\sqrt{\phi_0}$. Move $\sqrt a$ to the right and square:
\begin{align}
a+eV&=4\phi_0-4\sqrt{\phi_0a}+a,\\
\sqrt a&=\sqrt{\phi_0}\left(1-\frac{eV}{4\phi_0}\right),\\
\phi_L&\simeq kT+\phi_0\left(1-\frac{eV}{4\phi_0}\right)^2 .
\label{eq:shifted}
\end{align}
The thermal tail raises the barrier by $kT$ at fixed sheet charge, while its dependence on voltage stays the same in this regime.

The flat-band point needs separate treatment, because there $\phi_L$ is not large. Setting $\phi_L=0$ gives $F(\phi_L)=0$ and $\phi_R=eV$, so
\begin{equation}
eV-kT+kTe^{-eV/kT}=4\phi_0
\quad\Longrightarrow\quad eV\simeq4\phi_0+kT .
\label{eq:flat}
\end{equation}
The neglected term is exponentially small when $eV\gg kT$.

\textbf{Q.} Has the nonlinear equation been solved directly, or only integrated with the same ideas?

\textbf{A.} It has been solved on a grid at 300 K, where $kT=0.0259$ eV, with no depletion edge prescribed. The barriers at 0, 1 and 2 V are 0.8401, 0.4169 and 0.1471 eV. Subtracting $kT$ leaves 0.8143, 0.3910 and 0.1212 eV, within about 0.0001 eV of the square law. Extrapolation of the grid results to zero temperature also recovers that law at these voltages.

The grid gives an initial slope of $-0.4992$, taken as a finite difference over 0.01 V. The quadratic term in the expansion contributes $0.01/(16\times0.8143)=0.0008$ to this average slope, which accounts for the departure from $-1/2$. The left band becomes flat at 3.283 V, in agreement with \eqref{eq:flat}. At 5 V the band edge at the plane lies 0.059 eV below the left interior (a value for Boltzmann statistics; the electron density there is about $10N$, and Fermi--Dirac statistics with an effective mass of $0.28\,m_e$ would move it to about 0.068 eV, while changing the barriers and the flat-band voltage by only about 0.001 eV and 0.001 V) and no maximum remains, whereas the square continued past its range would claim a barrier of 0.233 eV.

\textbf{Q.} You have skipped 3 V.

\textbf{A.} That is where the depletion formula ceases to be useful for the height. It gives 0.005 eV, well below $kT$. Adding $kT$ as in \eqref{eq:shifted} gives 0.031 eV, but the grid gives 0.019 eV. The dropped exponential is no longer small, and the full relation \eqref{eq:thermal} is needed; it agrees with the grid at this voltage too.

There is a related caution about the input. The zero-bias height at 300 K is $\phi_0+kT=0.840$ eV. Using this height in place of $\phi_0$ in $4\phi_0/e$ would give about 3.36 V, too high by $3kT/e$, or about 0.08 V, relative to the thermal flat-band voltage.

\textbf{Q.} Does the grid calculation also settle what happens to the current near collapse?

\textbf{A.} It does not. Both it and \eqref{eq:thermal} neglect electrons injected from the left into the right depletion layer. Their density at the plane is of order $Ne^{-\phi_L/kT}$. With the grid barriers this is about $0.003N$ at 2 V, but about $0.5N$ at 3 V. Their charge may then matter, and how far it extends depends on transport in the right layer. The value 3.283 V is therefore the flat-band voltage of this electrostatic model, not a prediction for a real current-carrying boundary. Tunnelling and the creation of holes are absent as well. The field at the plane is about $5\times10^7\,\mathrm{V\,m^{-1}}$ already at zero bias and reaches about $1.1\times10^8\,\mathrm{V\,m^{-1}}$ at flat band. For light electrons (mass near $0.3\,m_e$), tunnelling through the tip of the barrier can carry as much current as emission over it, or more, even at low bias, and hole creation may matter at the higher voltages. Uniform doping is also an idealisation there, since the left layer is then thinner than the mean donor spacing of 10 nm.

\section{What fixed charge implies}

\textbf{Q.} Is there an electrical sign that the charge really stays fixed?

\textbf{A.} The capacitance offers one. The charge per area in the right layer is $eNx_R$. Differentiating \eqref{eq:widths} and using $4\phi_0=2e^2Nx_0^2/\varepsilon$,
\begin{equation}
C=\frac{d(eNx_R)}{dV}
=\frac{e^2Nx_0}{4\phi_0}
=\frac{\varepsilon}{2x_0}.
\end{equation}
This is the capacitance of a layer of constant width $2x_0$, so it does not vary with bias while the depletion description holds. For the example it is $1.476\,\mathrm{mF\,m^{-2}}$; the grid gives the same value at 0.5 and 1.5 V. While the left barrier is well above $kT$, a capacitance that changes with bias shows that at least one assumption of the model has failed, though it does not by itself identify the trapped charge as the cause. Closer to collapse the test loses its force: even with $Q$ fixed, \eqref{eq:thermal} makes the capacitance fall, to about $1.42\,\mathrm{mF\,m^{-2}}$ at 3 V, because the electrons returning to the left layer are spread out thermally. At 3 V they settle on average 4.8 nm from the plane, whereas the sharp depletion edge would lie at 2.4 nm, so the two added charges are farther apart than $2x_0$.

\textbf{Q.} Boundary states could catch more electrons as the voltage rises. What is left of your result then?

\textbf{A.} The electrostatics at each voltage remains, with the current charge $Q(V)$ inserted in \eqref{eq:phi0}. In the depletion approximation the collapse condition becomes the implicit equation $eV=Q(V)^2/(2\varepsilon N)$. Extra trapping can thus postpone the collapse.

To see how much charge is needed, demand that $\phi_L$ stay at its zero-bias value $\phi_0$. Then $\phi_R=\phi_0+eV$. The sheet charge is proportional to $x_L+x_R$, and hence to $\sqrt{\phi_L}+\sqrt{\phi_R}$, so
\begin{equation}
\frac{Q(V)}{Q(0)}
=\frac{\sqrt{\phi_0}+\sqrt{\phi_0+eV}}{2\sqrt{\phi_0}}
=\frac12\left(1+\sqrt{1+\frac{eV}{\phi_0}}\right).
\label{eq:held}
\end{equation}
At 2 V the charge must be 1.43 times its initial value. At the former collapse voltage, 3.257 V, the factor is $(1+\sqrt5)/2=1.618$. With these charges the grid barrier stays at 0.840 eV. A boundary with enough empty states within reach can therefore hold its barrier where the fixed-charge boundary has lost it. Whether the states fill in this way depends on their energies and on the rates of capture and emission, which electrostatics does not provide. There is also a limit set by the band gap: at 3.257 V the held barrier requires $\phi_R\approx4.1$ eV, more than the gap of about 3.3 eV of ZnO, so electrons falling into the right grain may create holes that cancel part of the trapped charge.

\textbf{Q.} So may I call $V^*$ the breakdown voltage of a varistor?

\textbf{A.} No. $V^*$ is the voltage at which the electrostatic barrier of a single fixed-charge boundary disappears, whereas a breakdown voltage is defined by a current, often $1\,\mathrm{mA\,cm^{-2}}$. The thermionic current varies as $e^{-\phi_L/kT}$. For the example, with an electron mass of $0.28\,m_e$, it reaches that level near 0.7 V, far below $V^*$, and the exponent $d\ln J/d\ln V$ peaks at about $\phi_0/2kT\approx16$ near $eV=2\phi_0$. That $V^*$ lies near the roughly 3 V per boundary of ZnO varistors is a result of the round parameters chosen here; in those devices the boundary charge does not stay fixed. A ceramic has many boundaries in series, and the applied voltage is shared among them and the grain interiors. The grains must also be thick enough to keep a neutral interior. If identical boundaries carry equal voltages, each grain contains the right layer of one boundary and the left layer of the next. Together these occupy $x_R+x_L=2x_0$, or 60 nm here, and the thermal tails need further room. The numerical output lists the values for the single boundary treated above.

\section*{Computed results}
\begin{verbatim}
donor density N = 1.0e+24 m^-3
relative permittivity = 10
sheet density n_s = 6.0e+16 m^-2
temperature = 300 K, kT = 0.02585 eV
e^2 N/eps = 1.8095e-03 eV/nm^2
slope jump eQ/eps = 0.1086 eV/nm
zero-bias width per side x0 = 30.00 nm
zero-bias barrier phi0 = 0.8143 eV
disappearance voltage V* = 3.2571 V
Depletion formulas:
 V=0.0 V: phi_L=0.8143 eV, phi_R=0.8143 eV, x_L=30.00 nm, x_R=30.00 nm
 V=1.0 V: phi_L=0.3910 eV, phi_R=1.3910 eV, x_L=20.79 nm, x_R=39.21 nm
 V=2.0 V: phi_L=0.1213 eV, phi_R=2.1213 eV, x_L=11.58 nm, x_R=48.42 nm
 V=3.0 V: phi_L=0.0051 eV, phi_R=3.0051 eV, x_L=2.37 nm, x_R=57.63 nm
Poisson equation on the grid, 300 K (widths = charge/(eN)):
 V=0.0 V: barrier=0.8401 eV, minus kT=0.8143 eV, left=30.00 nm, right=30.00 nm
 V=1.0 V: barrier=0.4169 eV, minus kT=0.3910 eV, left=20.79 nm, right=39.21 nm
 V=2.0 V: barrier=0.1471 eV, minus kT=0.1212 eV, left=11.58 nm, right=48.42 nm
 V=3.0 V: barrier=0.0191 eV, minus kT=-0.0068 eV, left=2.48 nm, right=57.52 nm
Grid barrier extrapolated to zero temperature:
 V=0.0 V: 0.8143 eV
 V=1.0 V: 0.3910 eV
 V=2.0 V: 0.1213 eV
initial slope d(barrier)/d(eV), grid = -0.4992
capacitance eps/(2 x0) = 1.4757 mF/m^2
capacitance, grid, at 0.5 V = 1.4757 mF/m^2
capacitance, grid, at 1.5 V = 1.4757 mF/m^2
flat-band voltage, grid, 300 K = 3.2830 V
V* + kT/e = 3.2830 V
at 5.0 V: grid band edge at boundary = -0.0591 eV
at 5.0 V: square continued wrongly = 0.2332 eV
Charge ratio Q(V)/Q(0) that holds the barrier:
 V=2.0000 V: ratio=1.4295, grid barrier=0.8401 eV
 V=3.2571 V: ratio=1.6180, grid barrier=0.8401 eV
\end{verbatim}
